**Time reversal and the energies of opposite silicon valleys**

For a Hermitian, spin-independent, time-reversal-invariant perturbation V, the donor states ψ₊ and ψ₋ = Kψ₊ have equal diagonal energies ε, where K is complex conjugation; their coupling Δ may be nonzero. The program obtains the Bloch functions at +k₀ and −k₀ by separate diagonalizations of an empirical pseudopotential Hamiltonian and places a local and nonlocal ion potential at a position without symmetry. It asserts that the diagonal energies agree within each opposite pair, that the levels are ε ± |Δ| with equal valley weights, and that the equality survives orthogonalization and elimination of the other four valleys. It also asserts that a detuning appears when time reversal is broken, when spin-orbit coupling is added, or when the two envelopes differ. The output shows both ±z diagonal elements of V at −4.434 meV and a splitting 2|Δ| of 0.691 meV. These values come from V alone within the chosen valley states and are not predicted donor levels. The potential is a model, not a fit to antimony, and its coupling to the other valleys is much weaker than in the real donor.

## Verification by program

```python
"""
Result under test: if V is Hermitian, spin-independent and invariant under
time reversal K (complex conjugation), then donor states psi_plus and
psi_minus = K psi_plus of opposite silicon valleys have equal diagonal
elements of V.  Inside the pair V = [[eps, Delta], [conj(Delta), eps]].

psi_v = F_v(r) * (Bloch function of valley v), F_v = anisotropic 1s envelope.
The Bloch functions at +k0 and -k0 come from separate diagonalizations of an
empirical pseudopotential Hamiltonian.  V = Gaussian well + real nonlocal
projector on an ion moved off its lattice site in a general direction.
Internal units: nm and eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

# ---------------- inputs (rough typical or round model values) -------------
lattice = 0.543                      # nm
form_factors_ry = {3: -0.21, 8: 0.04, 11: 0.08}
radius_t, radius_l = 2.5, 1.4        # envelope radii, nm
well_depth, well_width = -10.0, 0.10 # eV, nm
projector_strength, projector_width = 2.0, 0.10   # eV, nm
displacement = np.array([0.02, 0.01, 0.03])       # nm
strain_gap = 0.200                   # eV, upper four valleys above z pair
gap_2s = 0.020                       # eV, 1s to 2s envelope spacing
zeta = 0.4                           # eV, atomic p-shell spin-orbit constant
temperature = 4.0                    # K

hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
rydberg = const.value("Rydberg constant times hc in eV")
k_unit = 2 * np.pi / lattice

# ---------------- crystal Hamiltonian in plane waves -----------------------
G_int = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
                  if len({x % 2 for x in g}) == 1
                  and sum(x * x for x in g) <= 24])
difference = G_int[:, None, :] - G_int[None, :, :]
diff_sq = (difference**2).sum(axis=2)
structure = np.cos(np.pi / 4 * difference.sum(axis=2))
crystal_potential = np.zeros(diff_sq.shape)
for shell, value in form_factors_ry.items():
    crystal_potential += np.where(diff_sq == shell,
                                  value * rydberg * structure, 0.0)


def bands(k_reduced):
    kinetic = hbar2_2m * k_unit**2 * ((G_int + k_reduced)**2).sum(axis=1)
    return np.linalg.eigh(crystal_potential + np.diag(kinetic))


search = minimize_scalar(lambda t: bands(np.array([0, 0, t]))[0][4],
                         bounds=(0.6, 1.0), method="bounded",
                         options={"xatol": 1e-6})
k0 = search.x
assert 0.75 < k0 < 0.95
band_gap = search.fun - bands(np.zeros(3))[0][3]

directions = np.array([[0, 0, 1], [0, 0, -1], [1, 0, 0],
                       [-1, 0, 0], [0, 1, 0], [0, -1, 0]], dtype=float)
coefficients = np.array([bands(k0 * n)[1][:, 4] for n in directions]).T

# Partner relation: c_minus(G) = phase * conj(c_plus(-G))
index_of = {tuple(g): i for i, g in enumerate(G_int)}
reverse = [index_of[tuple(-g)] for g in G_int]
partner_overlap = abs(np.vdot(coefficients[:, 1],
                              coefficients[reverse, 0].conj()))
assert abs(partner_overlap - 1) < 1e-10

# ---------------- donor states near the ion --------------------------------
ion = np.full(3, lattice / 8) + displacement
G_vec = G_int * k_unit
k_vec = directions * k0 * k_unit


def scaled_radius(rel, axis, r_t, r_l):
    along = rel @ axis
    across_sq = np.maximum((rel**2).sum(axis=1) - along**2, 0.0)
    return np.sqrt(along**2 / r_l**2 + across_sq / r_t**2)


def envelope_1s(rel, axis, r_t=radius_t, r_l=radius_l):
    rho = scaled_radius(rel, axis, r_t, r_l)
    return np.exp(-rho) / np.sqrt(np.pi * r_t**2 * r_l)


def envelope_2s(rel, axis):
    rho = scaled_radius(rel, axis, radius_t, radius_l)
    norm = 4 * np.sqrt(2 * np.pi * radius_t**2 * radius_l)
    return (2 - rho) * np.exp(-rho / 2) / norm


def make_grid(n_points, half_width=0.6):
    line = ((np.arange(n_points) + 0.5) / n_points * 2 - 1) * half_width
    rel = np.array(np.meshgrid(line, line, line,
                               indexing="ij")).reshape(3, -1).T
    volume = (2 * half_width / n_points)**3
    position = rel + ion
    bloch = np.exp(1j * position @ G_vec.T) @ coefficients
    bloch = bloch * np.exp(1j * position @ k_vec.T)
    return rel, volume, bloch


def ion_orbitals(rel):
    s_orb = (np.pi * projector_width**2)**-0.75 * np.exp(
        -(rel**2).sum(axis=1) / (2 * projector_width**2))
    p_orbs = np.sqrt(2) * rel / projector_width * s_orb[:, None]
    return s_orb, p_orbs


def element_matrix(left, right, rel, volume, projector):
    well = well_depth * np.exp(-(rel**2).sum(axis=1) / (2 * well_width**2))
    local = left.conj().T @ (well[:, None] * right) * volume
    bra = left.conj().T @ projector * volume
    ket = projector.conj() @ right * volume
    return local + projector_strength * np.outer(bra, ket)


axis_p = np.array([1.0, 2.0, 2.0]) / 3
results = []
for n_points in (28, 36):
    rel, volume, bloch = make_grid(n_points)
    env = np.array([envelope_1s(rel, n) for n in directions]).T
    psi = env * bloch
    s_orb, p_orbs = ion_orbitals(rel)
    real_projector = (s_orb + p_orbs @ axis_p) / np.sqrt(2)
    results.append(element_matrix(psi, psi, rel, volume, real_projector))
V6 = results[-1]
scale = abs(V6[0, 0])
assert abs(results[0][0, 0] - V6[0, 0]) < 1e-3 * scale
assert abs(abs(results[0][0, 1]) - abs(V6[0, 1])) < 1e-3 * scale
assert abs((real_projector**2).sum() * volume - 1) < 1e-4

# ---------------- main result: no detuning, only shift and mixing ----------
pair = V6[:2, :2]
eps_plus, eps_minus = pair[0, 0].real, pair[1, 1].real
Delta = pair[0, 1]
assert abs(eps_plus - eps_minus) < 1e-10
assert abs(V6[2, 2] - V6[3, 3]) < 1e-10
assert abs(V6[4, 4] - V6[5, 5]) < 1e-10
assert abs(Delta) > 1e-6
levels, vectors = np.linalg.eigh(pair)
assert np.allclose(levels, [eps_plus - abs(Delta), eps_plus + abs(Delta)],
                   rtol=0, atol=1e-10)
assert np.allclose(abs(vectors)**2, 0.5, atol=1e-6)
ratio = vectors[1, 0] / vectors[0, 0]
assert abs(ratio + np.exp(-1j * np.angle(Delta))) < 1e-6

# ---------------- overlap of the valley states, closed Fourier form --------


def state_overlap(i, j):
    q = (k_vec[j] + G_vec)[None, :, :] - (k_vec[i] + G_vec)[:, None, :]
    q_scaled = (radius_t**2 * (q[..., 0]**2 + q[..., 1]**2)
                + radius_l**2 * q[..., 2]**2)
    transform = np.exp(1j * q @ ion) / (1 + q_scaled / 4)**2
    return coefficients[:, i].conj() @ transform @ coefficients[:, j]


S = np.array([[state_overlap(i, j) for j in (0, 1)] for i in (0, 1)])
assert abs(S[0, 0] - 1) < 0.01 and abs(S[0, 0] - S[1, 1]) < 1e-10
s_val, s_vec = np.linalg.eigh(S)
S_inv_half = s_vec @ np.diag(s_val**-0.5) @ s_vec.conj().T
pair_orth = S_inv_half @ pair @ S_inv_half
assert abs(pair_orth[0, 0] - pair_orth[1, 1]) < 1e-10
split_orth = np.ptp(np.linalg.eigvalsh(pair_orth))

# ---------------- coupling to the other four valleys, all orders -----------
H6 = V6 + np.diag([0, 0] + [strain_gap] * 4)
E6, vec6 = np.linalg.eigh(H6)
rest = np.linalg.inv(E6[0] * np.eye(4) - H6[2:, 2:])
H_eff = H6[:2, :2] + H6[:2, 2:] @ rest @ H6[2:, :2]
assert abs(H_eff[0, 0] - H_eff[1, 1]) < 1e-10
assert abs(np.linalg.eigvalsh(H_eff)[0] - E6[0]) < 1e-10
weights6 = abs(vec6[:2, 0])**2
assert abs(weights6[0] - weights6[1]) < 1e-6
upper_valley_shift = E6[0] - levels[0]

# ---------------- counterexample 1: time reversal broken -------------------
complex_projector = (s_orb + 1j * p_orbs @ axis_p) / np.sqrt(2)
odd = element_matrix(psi[:, :2], psi[:, :2], rel, volume, complex_projector)
assert np.allclose(odd, odd.conj().T, atol=1e-12)
odd_detuning = (odd[0, 0] - odd[1, 1]).real
assert abs(odd_detuning) > 1e-6
odd_weights = abs(np.linalg.eigh(odd)[1][:, 0])**2
imbalance = abs(odd_weights[0] - odd_weights[1])
assert abs(imbalance - abs(odd_detuning)
           / np.sqrt(odd_detuning**2 + 4 * abs(odd[0, 1])**2)) < 1e-9

# ---------------- counterexample 2: spin-orbit coupling --------------------
p_amp = p_orbs.T @ psi[:, :2] * volume
L_plus, L_minus = [(-1j * np.cross(p_amp[:, v].conj(), p_amp[:, v])).real
                   for v in (0, 1)]
assert np.allclose(L_plus, -L_minus, rtol=0, atol=1e-12)
so_detuning = zeta / 2 * np.linalg.norm(L_plus - L_minus)
assert so_detuning > 1e-9

# ---------------- counterexample 3: envelopes not time-reversed ------------
other_radius = 1.2 * radius_l
psi_other = (envelope_1s(rel, directions[1], radius_t, other_radius)
             * bloch[:, 1])[:, None]
eps_other = element_matrix(psi_other, psi_other, rel, volume,
                           real_projector)[0, 0].real
assert abs(eps_other - eps_plus) > 1e-6

# ---------------- further neglected effects --------------------------------
psi_2s = np.array([envelope_2s(rel, n) for n in directions[:2]]).T \
    * bloch[:, :2]
mix_2s = element_matrix(psi_2s, psi[:, :2], rel, volume, real_projector)
shift_2s = -np.linalg.norm(mix_2s @ vectors[:, 0])**2 / gap_2s
thermal = const.k * temperature / const.e
splitting = levels[1] - levels[0]

# ---------------- report ---------------------------------------------------
print("INPUTS")
print(f"lattice constant                     {lattice:.3f} nm")
print("form factors, |G|^2 = 3, 8, 11       "
      + ", ".join(f"{v:.2f}" for v in form_factors_ry.values()) + " Ry")
print(f"number of plane waves                {len(G_int)}")
print(f"envelope radii across, along axis    {radius_t}, {radius_l} nm")
print(f"well depth, Gaussian width           {well_depth} eV, {well_width} nm")
print(f"projector strength, width            {projector_strength} eV, "
      f"{projector_width} nm")
print(f"ion displacement x, y, z             {displacement} nm")
print(f"strain gap to upper valleys          {strain_gap*1e3:.0f} meV")
print(f"1s-2s spacing                        {gap_2s*1e3:.0f} meV")
print(f"p-shell spin-orbit constant          {zeta} eV")
print("CRYSTAL")
print(f"valley position k0                   {k0:.4f} x 2pi/a")
print(f"valley wave number                   {k0*k_unit:.3f} 1/nm")
print(f"indirect gap of the model            {band_gap:.3f} eV")
print(f"|<minus|K plus>| of Bloch states     {partner_overlap:.12f}")
print("PAIR")
print(f"diagonal energy, valley +z           {eps_plus*1e3:.6f} meV")
print(f"diagonal energy, valley -z           {eps_minus*1e3:.6f} meV")
print(f"their difference                     {(eps_plus-eps_minus)*1e3:.1e} meV")
print(f"diagonal energy, +x and -x           {V6[2,2].real*1e3:.6f}, "
      f"{V6[3,3].real*1e3:.6f} meV")
print(f"diagonal energy, +y and -y           {V6[4,4].real*1e3:.6f}, "
      f"{V6[5,5].real*1e3:.6f} meV")
print(f"coupling |Delta|                     {abs(Delta)*1e3:.4f} meV")
print(f"lower, upper level                   {levels[0]*1e3:.4f}, "
      f"{levels[1]*1e3:.4f} meV")
print(f"splitting 2|Delta|                   {splitting*1e3:.4f} meV")
print(f"valley weights of lower level        {abs(vectors[0,0])**2:.6f}, "
      f"{abs(vectors[1,0])**2:.6f}")
print("ASSUMPTIONS BROKEN")
print(f"T-breaking projector: detuning       {odd_detuning*1e3:.4f} meV")
print(f"T-breaking projector: |coupling|     {abs(odd[0,1])*1e3:.4f} meV")
print(f"T-breaking projector: weights        {odd_weights[0]:.4f}, "
      f"{odd_weights[1]:.4f}")
print(f"spin-orbit: equal-spin detuning      {so_detuning*1e6:.4f} ueV")
print(f"-z envelope length changed to        {other_radius:.2f} nm")
print(f"unequal envelopes: E(+z) - E(-z)     {(eps_plus-eps_other)*1e3:.4f} meV")
print("NEGLECTED EFFECTS")
print(f"shift of lower level, upper valleys  {upper_valley_shift*1e3:.4f} meV")
print(f"+z, -z weights with six valleys      {weights6[0]:.6f}, {weights6[1]:.6f}")
print(f"valley overlap |S|                   {abs(S[0,1]):.2e}")
print(f"splitting after orthogonalization    {split_orth*1e3:.4f} meV")
print(f"lower level, second-order 2s shift   {shift_2s*1e3:.4f} meV")
print(f"thermal energy at {temperature:.0f} K                {thermal*1e3:.4f} meV")
print(f"upper/lower population at {temperature:.0f} K        "
      f"{np.exp(-splitting/thermal):.2e}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS
lattice constant                     0.543 nm
form factors, |G|^2 = 3, 8, 11       -0.21, 0.04, 0.08 Ry
number of plane waves                137
envelope radii across, along axis    2.5, 1.4 nm
well depth, Gaussian width           -10.0 eV, 0.1 nm
projector strength, width            2.0 eV, 0.1 nm
ion displacement x, y, z             [0.02 0.01 0.03] nm
strain gap to upper valleys          200 meV
1s-2s spacing                        20 meV
p-shell spin-orbit constant          0.4 eV
CRYSTAL
valley position k0                   0.8529 x 2pi/a
valley wave number                   9.869 1/nm
indirect gap of the model            0.819 eV
|<minus|K plus>| of Bloch states     1.000000000000
PAIR
diagonal energy, valley +z           -4.434340 meV
diagonal energy, valley -z           -4.434340 meV
their difference                     1.5e-14 meV
diagonal energy, +x and -x           -4.542942, -4.542942 meV
diagonal energy, +y and -y           -4.423545, -4.423545 meV
coupling |Delta|                     0.3455 meV
lower, upper level                   -4.7799, -4.0888 meV
splitting 2|Delta|                   0.6910 meV
valley weights of lower level        0.500000, 0.500000
ASSUMPTIONS BROKEN
T-breaking projector: detuning       -0.2267 meV
T-breaking projector: |coupling|     0.4829 meV
T-breaking projector: weights        0.6143, 0.3857
spin-orbit: equal-spin detuning      75.6185 ueV
-z envelope length changed to        1.68 nm
unequal envelopes: E(+z) - E(-z)     -0.6843 meV
NEGLECTED EFFECTS
shift of lower level, upper valleys  -0.0003 meV
+z, -z weights with six valleys      0.499999, 0.499999
valley overlap |S|                   6.60e-06
splitting after orthogonalization    0.6910 meV
lower level, second-order 2s shift   -0.1425 meV
thermal energy at 4 K                0.3447 meV
upper/lower population at 4 K        1.35e-01
done: every assertion held
```
